# Absorption and Energy-Loss Spectra from One Bethe-Salpeter Equation: test program

```python
"""
Result under test: absorption Im(eps) and energy loss -Im(1/eps) come from one
pair Hamiltonian; the loss has in addition the G=0 Coulomb term. They merge for
a dilute lattice of finite objects and split into exciton and plasmon when dense.

Symbols (energies in eV, lengths in angstrom):
  COUL        e^2/(4 pi eps0)            a        lattice spacing
  WIDTH       Gaussian width of the transition charge, equal to its dipole length
  PAIR_MEAN   mean electron-hole energy  ATTRACT  on-site attraction
  K_bar       exchange energy without G=0; K_zero the G=0 part for q along dipole
  wp2         total strength, square of the effective plasma energy
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erf

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20      # hbar^2/2m, eV A^2
WIDTH, PAIR_MEAN, ATTRACT = 0.8, 8.5, 3.5
HOP_DENSE, A_DENSE, HOP_DECAY = 0.25, 3.0, 0.5
ETA = 0.2


# ---------- small Bloch crystal: matrix inversion against pair eigenstates ----
def bloch_crystal_test():
    length, area, nk, npw, nband = 4.0, 16.0, 6, 4, 4
    recip = 2 * np.pi / length
    q = recip / nk
    volume = length * area * nk
    g_int = np.arange(-npw, npw + 1)
    ng = len(g_int)

    def bands(k):
        ham = np.diag(KIN * (k + recip * g_int)**2)
        ham = ham + 3.0 * (np.eye(ng, k=1) + np.eye(ng, k=-1))
        # a second harmonic with a phase removes inversion symmetry
        ham = ham + 1.0j * (np.eye(ng, k=2) - np.eye(ng, k=-2))
        return np.linalg.eigh(ham)

    rho, delta, occ = [], [], []
    for ik in range(nk):
        k = -recip / 2 + ik * q
        e1, c1 = bands(k)
        e2, c2 = bands(k + q)
        pairs = [(0, b, 1.0) for b in range(1, nband)]
        pairs += [(b, 0, -1.0) for b in range(1, nband)]
        for i, j, f in pairs:
            row = []
            for g in g_int:
                lo, hi = max(0, -g), min(ng, ng - g)
                row.append(np.vdot(c1[lo:hi, i], c2[lo + g:hi + g, j]))
            rho.append(row)
            delta.append(e2[j] - e1[i])
            occ.append(f)
    rho = np.array(rho).T
    delta, occ = np.array(delta), np.array(occ)
    v = 4 * np.pi * COUL / (q + recip * g_int)**2
    v_bar = np.where(g_int == 0, 0.0, v)
    ladder = 30.0 * (rho.conj().T @ rho) / volume   # contact attraction

    def pair_ham(coulomb):
        exch = 2 * rho.conj().T @ (coulomb[:, None] * rho) / volume
        return np.diag(delta) + occ[:, None] * (exch - ladder)

    def head_from_eigenstates(coulomb, z):
        lam, right = np.linalg.eig(pair_ham(coulomb))
        source = np.linalg.solve(right, occ * rho[npw].conj())
        return 2 / volume * np.sum((rho[npw] @ right) * source / (z - lam))

    worst, local_field = 0.0, 0.0
    for omega in (3.0, 7.0, 12.0, 20.0):
        z = omega + 1j * ETA
        sol = np.linalg.solve(z * np.eye(len(delta)) - pair_ham(0 * v),
                              occ[:, None] * rho.conj().T)
        irreducible = 2 / volume * rho @ sol
        inv_head = np.linalg.inv(np.eye(ng) - v[:, None] * irreducible)[npw, npw]
        eps_pair = 1 - v[npw] * head_from_eigenstates(v_bar, z)
        inv_pair = 1 + v[npw] * head_from_eigenstates(v, z)
        worst = max(worst, abs(eps_pair * inv_head - 1),
                    abs(inv_pair / inv_head - 1))
        no_lf = 1 - v[npw] * irreducible[npw, npw]
        local_field = max(local_field, abs(no_lf * inv_head - 1))
    assert worst < 1e-7
    assert local_field > 1e-3        # the test does involve local fields
    return worst, local_field


# ---------- simple-cubic lattice of Gaussian transition dipoles ---------------
def lattice_exchange(a, q=(0.0, 0.0, 0.0)):
    """Exchange matrix element of x-dipoles with wavevector q; at q=0 G=0 is absent."""
    m = int(np.ceil(6.5 * a / (2 * np.pi * WIDTH)))
    g = 2 * np.pi / a * np.arange(-m, m + 1)
    x2 = ((g + q[0])**2)[:, None, None]
    k2 = x2 + ((g + q[1])**2)[None, :, None] + ((g + q[2])**2)[None, None, :]
    safe = np.where(k2 == 0, 1.0, k2)
    total = np.sum(x2 / safe * np.exp(-k2 * WIDTH**2))
    return 4 * np.pi * COUL * WIDTH**2 / a**3 * total


def zero_term(a):
    return 4 * np.pi * COUL * WIDTH**2 / a**3


def hopping(a):
    return HOP_DENSE * np.exp(-(a - A_DENSE) / HOP_DECAY)


def pair_basis(a, n):
    """Fully symmetric k-point stars: pair energies and on-site amplitudes."""
    c = np.cos(2 * np.pi * (np.arange(n // 2) + 0.5) / n)
    energy, weight = [], []
    for i in range(n // 2):
        for j in range(i, n // 2):
            for k in range(j, n // 2):
                energy.append(PAIR_MEAN - 2 * hopping(a) * (c[i] + c[j] + c[k]))
                weight.append(8 * {1: 1, 2: 3, 3: 6}[len({i, j, k})])
    return np.array(energy), np.sqrt(np.array(weight) / n**3)


def modes(a, exchange, attract=ATTRACT, n=24):
    """Excitation energies and strengths (eV^2) of the pair Hamiltonian."""
    energy, site = pair_basis(a, n)
    local = np.outer(site, site)
    minus = np.diag(energy) - attract * local
    val, vec = np.linalg.eigh(minus)
    assert val[0] > 0
    root = (vec * np.sqrt(val)) @ vec.T
    sq, states = np.linalg.eigh(root @ (minus + 4 * exchange * local) @ root)
    assert sq[0] > 0
    return np.sqrt(sq), 4 * zero_term(a) * (states.T @ (root @ site))**2


def response(mode, omega, eta=ETA):
    z = np.atleast_1d(omega) + 1j * eta
    return (1 / (mode[0]**2 - z[:, None]**2)) @ mode[1]


worst_bloch, lf_size = bloch_crystal_test()

# exchange element of one object from the real-space interaction of two Gaussians
K_self = COUL * WIDTH**2 / (6 * np.sqrt(np.pi) * WIDTH**3)
h = 0.01
second = 2 * (COUL * erf(h / (2 * WIDTH)) / h
              - COUL / (np.sqrt(np.pi) * WIDTH)) / h**2
assert abs(-WIDTH**2 * second / K_self - 1) < 1e-4

# polarization across q feels K_bar, along q feels K_bar + K_zero
for a in (3.0, 6.0):
    kb, k0 = lattice_exchange(a), zero_term(a)
    assert abs(lattice_exchange(a, (0, 1e-3, 0)) - kb) < 1e-5 * k0
    assert abs(lattice_exchange(a, (1e-3, 0, 0)) - kb - k0) < 1e-5 * k0
assert abs(lattice_exchange(6.0) - K_self + zero_term(6.0) / 3) < 1e-4

site_gap = PAIR_MEAN - ATTRACT
E_iso = np.sqrt(site_gap * (site_gap + 4 * K_self))
f_osc = 2 * site_gap * WIDTH**2 / KIN
assert f_osc < 2                     # two electrons per site and direction

spacings = (3.0, 4.0, 6.0, 10.0, 20.0, 40.0)
grid = np.arange(3.0, 15.0, 0.005)
data = {}
for a in spacings:
    kb, k0 = lattice_exchange(a), zero_term(a)
    ab, lo = modes(a, kb), modes(a, kb + k0)
    wp2 = 4 * k0 * site_gap
    eps = 1 + response(ab, grid)
    inv = 1 - response(lo, grid)
    assert np.max(abs(eps * inv - 1)) < 1e-8
    # pole rules for the added long-range term
    assert np.all(lo[0] > ab[0] - 1e-8)
    assert np.all(lo[0][:-1] < ab[0][1:] + 1e-8)
    assert abs(np.sum(lo[0]**2) - np.sum(ab[0]**2) - wp2) < 1e-6
    mean_ab = np.sum(ab[1] * ab[0]**2) / np.sum(ab[1])
    mean_lo = np.sum(lo[1] * lo[0]**2) / np.sum(lo[1])
    assert abs(mean_lo - mean_ab - wp2) < 1e-6
    absorb, loss = eps.imag, -inv.imag
    diff = np.max(abs(loss - absorb)) / np.max(absorb)
    data[a] = dict(kb=kb, k0=k0, ab=ab, lo=lo, wp2=wp2, diff=diff,
                   pa=grid[np.argmax(absorb)], pl=grid[np.argmax(loss)],
                   ha=absorb.max(), hl=loss.max(),
                   rms_a=np.sqrt(mean_ab), rms_l=np.sqrt(mean_lo))
    bound = wp2 / (2 * grid * ETA)
    assert np.all(abs(eps - 1) <= bound * (1 + 1e-9))
    if bound.max() < 1:
        assert np.all(abs(loss - absorb) <= bound**2 / (1 - bound) + 1e-12)

# unreduced resonant/antiresonant equations, solved directly in the dense case
dense = data[3.0]
energy, site = pair_basis(3.0, 24)
local, one = np.outer(site, site), np.eye(len(site))
for omega in (6.0, 8.5, 11.5):
    z = omega + 1j * ETA
    for exch, mode in ((dense['kb'], dense['ab']),
                       (dense['kb'] + dense['k0'], dense['lo'])):
        res = np.diag(energy) + (2 * exch - ATTRACT) * local
        cou = 2 * exch * local
        big = np.block([[res - z * one, cou], [cou, res + z * one]])
        xy = np.linalg.solve(big, np.concatenate([site, site]).astype(complex))
        direct = 2 * dense['k0'] * (np.concatenate([site, site]) @ xy)
        assert abs(direct / response(mode, omega)[0] - 1) < 1e-7

# equal f-sums by quadrature (the cut tail is of relative size 1e-3)
wide = np.arange(0.0, 400.0, 0.05)
sum_a = np.trapezoid(wide * response(dense['ab'], wide).imag, wide) \
    if hasattr(np, 'trapezoid') else \
    np.trapz(wide * response(dense['ab'], wide).imag, wide)
eps_wide = 1 + response(dense['ab'], wide)
integrand = wide * (-(1 / eps_wide).imag)
sum_l = 0.05 * (np.sum(integrand) - 0.5 * (integrand[0] + integrand[-1]))
ratio_a = sum_a / (np.pi / 2 * dense['wp2'])
ratio_l = sum_l / (np.pi / 2 * dense['wp2'])
assert abs(ratio_a - 1) < 2e-3 and abs(ratio_l - 1) < 2e-3

# dense solid: exciton below and plasmon above the pair continuum
edge = PAIR_MEAN - 6 * hopping(3.0)
top = PAIR_MEAN + 6 * hopping(3.0)
exciton, plasmon = dense['ab'][0][0], dense['lo'][0][-1]
share_x = dense['ab'][1][0] / dense['wp2']
share_p = dense['lo'][1][-1] / dense['wp2']
assert exciton < edge and plasmon > top
assert dense['ab'][0][-1] < top      # no plasmon without the long-range term
assert dense['lo'][0][0] > edge      # no bound exciton left in the loss
assert modes(3.0, dense['kb'], attract=0.0)[0][0] > edge  # attraction binds it
assert share_x > 0.5 and share_p > 0.5
coarse_x = modes(3.0, dense['kb'], n=16)[0][0]
coarse_p = modes(3.0, dense['kb'] + dense['k0'], n=16)[0][-1]
assert abs(coarse_x - exciton) < 2e-3 and abs(coarse_p - plasmon) < 2e-3
eps_x = 1 + response(dense['ab'], exciton)[0]
eps_p = 1 + response(dense['ab'], plasmon)[0]

# Clausius-Mossotti from the isolated polarizability
x = data[6.0]['wp2'] / (E_iso**2 - (grid + 1j * ETA)**2)
mossotti = (1 + 2 * x / 3) / (1 - x / 3)
assert np.max(abs((1 + response(data[6.0]['ab'], grid)) / mossotti - 1)) < 1e-3

# dilute lattice: pole shifts, leading difference, and order of limits
thin = data[20.0]
pole_a = thin['ab'][0][np.argmax(thin['ab'][1])]
pole_l = thin['lo'][0][np.argmax(thin['lo'][1])]
assert abs(pole_a**2 - E_iso**2 + thin['wp2'] / 3) < 1e-6
assert abs(pole_l**2 - E_iso**2 - 2 * thin['wp2'] / 3) < 1e-6
delta40 = data[40.0]['wp2'] / (2 * E_iso * ETA)
lead40 = 3 * np.sqrt(3) / 8 * delta40
assert abs(data[40.0]['diff'] / lead40 - 1) < 0.04
eta_fine = 0.002
fine = np.arange(E_iso - 0.1, E_iso + 0.1, 0.0001)
eps_fine = 1 + response(thin['ab'], fine, eta_fine)
diff_fine = np.max(abs(-(1 / eps_fine).imag - eps_fine.imag)) / eps_fine.imag.max()
assert diff_fine > 0.8 and thin['diff'] < 0.1
assert dense['diff'] > 0.9

print(f"Bloch crystal: largest relative mismatch = {worst_bloch:.1e}")
print(f"Bloch crystal: largest relative local-field effect = {lf_size:.3f}")
print(f"e^2/(4 pi eps0) = {COUL:.4f} eV A")
print(f"Gaussian width = dipole length = {WIDTH:.2f} A")
print(f"mean pair energy = {PAIR_MEAN:.2f} eV")
print(f"on-site attraction = {ATTRACT:.2f} eV")
print(f"pair hopping at 3 A = {HOP_DENSE:.2f} eV")
print(f"hopping decay length = {HOP_DECAY:.2f} A")
print(f"broadening eta = {ETA:.2f} eV")
print(f"oscillator strength per site (limit 2) = {f_osc:.3f}")
print(f"isolated exchange energy K_self = {K_self:.4f} eV")
print(f"isolated excitation energy = {E_iso:.4f} eV")
print("Table 1: a [A], K_bar [eV], K_zero [eV], plasma energy [eV]")
for a in spacings:
    d = data[a]
    print(f"  {a:4.0f} {d['kb']:9.4f} {d['k0']:9.5f} {np.sqrt(d['wp2']):8.3f}")
print("Table 2: a [A], absorption and loss peak on the energy grid [eV],")
print("  peak Im eps, peak loss, max difference / peak Im eps")
for a in spacings:
    d = data[a]
    print(f"  {a:4.0f} {d['pa']:7.2f} {d['pl']:7.2f} {d['ha']:9.4f}"
          f" {d['hl']:8.4f} {d['diff']:8.4f}")
print(f"3 A: pair continuum = {edge:.2f} to {top:.2f} eV")
print(f"3 A: exciton energy = {exciton:.3f} eV")
print(f"3 A: exciton binding energy = {edge - exciton:.3f} eV")
print(f"3 A: exciton share of absorption f-sum = {share_x:.3f}")
print(f"3 A: plasmon energy = {plasmon:.3f} eV")
print(f"3 A: plasmon share of loss f-sum = {share_p:.3f}")
print(f"3 A: lowest loss pole on the k grid = {dense['lo'][0][0]:.3f} eV")
print(f"3 A: at exciton Im eps = {eps_x.imag:.3f}, loss = {-(1/eps_x).imag:.4f}")
print(f"3 A: at plasmon Im eps = {eps_p.imag:.4f}, loss = {-(1/eps_p).imag:.3f}")
print(f"3 A: rms energy, absorption = {dense['rms_a']:.3f} eV")
print(f"3 A: rms energy, loss = {dense['rms_l']:.3f} eV")
print(f"3 A: f-sum / (pi wp2/2): absorption {ratio_a:.4f}, loss {ratio_l:.4f}")
print(f"20 A: absorption pole = {pole_a:.4f} eV, loss pole = {pole_l:.4f} eV")
print(f"20 A: pole splitting = {1000 * (pole_l - pole_a):.2f} meV")
print(f"20 A: relative difference at eta = {eta_fine:.3f} eV: {diff_fine:.3f}")
print(f"40 A: delta = {delta40:.5f}, predicted difference = {lead40:.5f}")
print("PASS")
```

Printed output:

```
Bloch crystal: largest relative mismatch = 3.2e-14
Bloch crystal: largest relative local-field effect = 1.070
e^2/(4 pi eps0) = 14.3996 eV A
Gaussian width = dipole length = 0.80 A
mean pair energy = 8.50 eV
on-site attraction = 3.50 eV
pair hopping at 3 A = 0.25 eV
hopping decay length = 0.50 A
broadening eta = 0.20 eV
oscillator strength per site (limit 2) = 1.680
isolated exchange energy K_self = 1.6925 eV
isolated excitation energy = 7.6714 eV
Table 1: a [A], K_bar [eV], K_zero [eV], plasma energy [eV]
     3    0.5830   4.28922    9.262
     4    1.1090   1.80951    6.016
     6    1.5138   0.53615    3.275
    10    1.6539   0.11581    1.522
    20    1.6877   0.01448    0.538
    40    1.6919   0.00181    0.190
Table 2: a [A], absorption and loss peak on the energy grid [eV],
  peak Im eps, peak loss, max difference / peak Im eps
     3    5.89   11.23   32.8612  18.1157   0.9991
     4    6.86    9.14   13.1332   9.7375   0.9942
     6    7.43    8.12    3.6050   3.2992   0.9294
    10    7.62    7.77    0.7597   0.7449   0.4527
    20    7.66    7.68    0.0944   0.0942   0.0629
    40    7.67    7.67    0.0118   0.0118   0.0079
3 A: pair continuum = 7.00 to 10.00 eV
3 A: exciton energy = 5.895 eV
3 A: exciton binding energy = 1.105 eV
3 A: exciton share of absorption f-sum = 0.903
3 A: plasmon energy = 11.236 eV
3 A: plasmon share of loss f-sum = 0.949
3 A: lowest loss pole on the k grid = 7.013 eV
3 A: at exciton Im eps = 32.861, loss = 0.0303
3 A: at plasmon Im eps = 0.0551, loss = 18.116
3 A: rms energy, absorption = 6.168 eV
3 A: rms energy, loss = 11.128 eV
3 A: f-sum / (pi wp2/2): absorption 0.9994, loss 0.9994
20 A: absorption pole = 7.6651 eV, loss pole = 7.6840 eV
20 A: pole splitting = 18.86 meV
20 A: relative difference at eta = 0.002 eV: 0.989
40 A: delta = 0.01179, predicted difference = 0.00766
PASS
```
